# Coupled growth of two silicides through metal exhaustion, with atom balance

**An impossible first step**

A metal film on silicon is heated, and two silicides grow between them. If diffusion limits the growth, the metal flux through each layer is inversely proportional to its thickness, so the flux is infinite when the layer has none. The obvious remedy is to start from a small seed. Take a seed of 0.001 nm for the metal-rich layer at 500 K, and seed the other layer in the thickness ratio that growth preserves (derived below). For the parameters used below, the true growth law of the metal-rich layer is then $x_1^2=(0.001\ \mathrm{nm})^2+g_1t$ with $g_1=0.2736$ nm²/s. After 0.5 s the layer should be 0.370 nm thick. One classical fourth-order Runge-Kutta step of 0.5 s gives 22.8 nm.

The arithmetic shows why. Here $x_1'=g_1/(2x_1)$, so the first slope is $0.1368/0.001\approx137$ nm/s. The second stage is evaluated near 34 nm, where the slope is almost zero. The third therefore falls back to about 0.002 nm and finds 68 nm/s, and the fourth is again almost zero. The weighted sum is $(0.5/6)(137+2\times68)\approx22.8$ nm. A smaller seed makes the result worse. Very short first steps would cope, but a change of variables can remove the infinite slope itself.

**The growth equations**

Let the stack be metal / M$_a$Si / M$_b$Si / Si, with $a>b>0$ metal atoms per silicon atom. Layer 1 is the metal-rich one. Let $S_i$ be the number of Si atoms per area in layer $i$, and $v_i$ the layer volume per Si atom, so that $x_i=v_iS_i$. The model assumes flat layers, metal as the only moving species, and interfaces in local equilibrium.

The metal flux in a layer is $J=-(Dc/k_BT)\,d\mu/dx$, with diffusivity $D$, metal concentration $c$ and chemical potential $\mu$. If the layer stores a negligible amount of extra metal, $J$ is uniform across it. Integrating over the thickness gives $Jx=K(T)$, where $K$ is the integral of $Dc/k_BT$ between the two fixed interface values of $\mu$. Hence

$$J_1=\frac{K_1}{x_1},\qquad J_2=\frac{K_2}{x_2}.$$

With fluxes in atoms per nm² and second, $K_i$ has the unit 1/(nm s).

At the interface between the silicides, $J_1$ arrives and $J_2$ leaves. Converting one M$_b$Si unit into M$_a$Si takes $a-b$ metal atoms, so the difference moves $(J_1-J_2)/(a-b)$ silicon atoms per area and time from layer 2 to layer 1. At the silicon interface, $J_2$ makes $J_2/b$ new units of M$_b$Si. Therefore

$$S_1'=\frac{J_1-J_2}{a-b},\qquad S_2'=\frac{J_2}{b}-\frac{J_1-J_2}{a-b}.$$

Two sums follow. The silicon transfer cancels in $S_1'+S_2'=J_2/b$. For the metal,

$$aS_1'+bS_2'=(a-b)\frac{J_1-J_2}{a-b}+J_2=J_1.$$

All metal leaving the film is found in the layers, as it must be.

**What squaring cures, and what it leaves**

Put $y_i=x_i^2$ and $r=x_1/x_2$. Since $y_i'=2x_iv_iS_i'$, the factor $x_i$ cancels the divergent denominator:

$$y_1'=\frac{2v_1}{a-b}\,(K_1-K_2r).$$

For layer 2 the coefficient of $K_2$ is $1/b+1/(a-b)=a/[b(a-b)]$, so

$$y_2'=\frac{2v_2}{a-b}\left(\frac ab K_2-\frac{K_1}{r}\right).$$

The slopes are finite for any finite, nonzero $r$. At time zero, however, $r=0/0$. Squaring has removed the infinite slope and left an undetermined ratio. It is also not enough if one layer starts with finite thickness and the other with none. Then $r$ is infinite or zero, and although the square of the new layer has a finite slope, that of the thicker layer does not.

At constant temperature the ratio can be found. Try $y_i=g_it$. Then $r$ is constant and $r^2=g_1/g_2$, that is, $y_1'=r^2y_2'$:

$$v_1(K_1-K_2r)=v_2\left(\frac ab K_2r^2-K_1r\right).$$

Collecting terms gives

$$P(r)\equiv\frac ab v_2K_2r^2+(v_1K_2-v_2K_1)r-v_1K_1=0.$$

The product of the roots is negative, so exactly one root, $r_*$, is positive. Both layers really grow there. Since $g_1=r_*^2g_2$, the two slopes have the same sign or both vanish. Non-positive slopes would require $r_*\ge K_1/K_2$ and $r_*\le bK_1/(aK_2)$ together, which is impossible for $a>b$. It follows that

$$\frac ba\frac{K_1}{K_2}<r_*<\frac{K_1}{K_2}.$$

The ends of this interval are the two limits. If $K_2\ll K_1$, the terms $v_1K_2r$ and $v_1K_1$ are small beside the others and $r_*\to bK_1/(aK_2)$. The second silicide is thin, and it is consumed on one side almost as fast as it forms on the other. If $K_2\gg K_1$, the terms $v_1K_2r$ and $-v_1K_1$ dominate, $r_*\to K_1/K_2$, and the metal-rich layer is the thin one. While metal remains, neither layer is suppressed in this model, because a vanishing layer would carry an unlimited flux.

**A second trouble: the thin layer is stiff**

The ratio is also an attractor. Differentiate $r^2=y_1/y_2$:

$$2rr'=\frac{y_1'-r^2y_2'}{y_2}=-\frac{2P(r)}{(a-b)\,y_2}.$$

$P$ is negative below $r_*$ and positive above it, so $r$ moves towards $r_*$ from either side. Close to the root, with $y_2=g_2t$, a deviation $\delta$ obeys

$$\delta'=-\frac{\nu}{t}\,\delta,\qquad \nu=\frac{P'(r_*)}{(a-b)\,r_*g_2}.$$

The decay is physically welcome and numerically awkward. For the example at 500 K, $K_1=8.895$ and $K_2=0.2787$ 1/(nm s), $r_*=16.57$ and $g_2=0.000996$ nm²/s. With $a=2$, $b=1$, $v_1=0.032$ and $v_2=0.024$ nm³,

$$P'(r_*)=0.4434+0.0089-0.2135\approx0.239\ \mathrm{nm^2/s},$$

and $\nu=0.239/(16.57\times0.000996)\approx14.5$. When the elapsed time doubles, a small deviation of the true solution shrinks by a factor of $2^{14.5}$, more than ten thousand.

An explicit step comparable to the elapsed time cannot follow this. For $u'=\lambda u$ and $z=h\lambda$, the fourth-order Runge-Kutta factor $1+z+z^2/2+z^3/6+z^4/24$ exceeds one once $z<-2.79$. The step advances the squares, which themselves grow in proportion to $t$. A relative deviation falling as $t^{-\nu}$ is therefore an absolute one falling as $t^{1-\nu}$, with $\lambda=-(\nu-1)/t$. Here $z\approx-13.5\,h/t$, so steps starting before roughly $5h$ are unstable by this estimate, which treats $\lambda$ as constant during a step. This was tested at a constant 500 K by displacing $x_2^2$ by one part in a million at $t=h=0.5$ s and taking one more step. The explicit step multiplied the relative error of $x_2^2/x_1^2$ by 102.

**A step that avoids the origin**

Both troubles are met by a two-stage implicit formula, Radau IIA. Let $z$ now be the vector of squared unknowns and $F$ its slope. The stages lie at $t+h/3$ and $t+h$:

$$Z_1=z+h\left(\tfrac5{12}F_1-\tfrac1{12}F_2\right),$$
$$Z_2=z+h\left(\tfrac34F_1+\tfrac14F_2\right),$$

where $F_i$ is evaluated at $Z_i$, and $Z_2$ is the new value. No slope is needed at the start of the step, so the ratio 0/0 is never formed.

The first isothermal step is exact. Along the similarity solution $F=g$ is constant, and the weights add to $1/3$ and $1$. Hence $Z_1=gh/3$ and $Z_2=gh$ solve the stage equations. Newton's method starts from this solution in the first step, with $r_*$ taken at the initial temperature. In later steps it starts from $z$ scaled in proportion to time.

The damping follows from applying the formula to $u'=\lambda u$. The two stage equations are linear, with determinant

$$\left(1-\tfrac{5z}{12}\right)\left(1-\tfrac z4\right)+\tfrac{z^2}{16}=1-\tfrac{2z}3+\tfrac{z^2}6,$$

where $z=h\lambda$ again. Solving for the second stage gives

$$\frac{Z_2}{u}=\frac{1+z/3}{1-2z/3+z^2/6},$$

which tends to zero for large negative $z$. In the displacement test above, the implicit step multiplied the error by 0.065 instead of 102.

**Making the atom balance a real test**

If the consumed metal were computed from $aS_1+bS_2$, comparing the two would test nothing. Let $m$ be the metal consumed and $p$ the silicon consumed, per area, and obtain them from the fluxes alone: $m'=J_1$ and $p'=J_2/b$. These rates diverge at the start as well, so they too are squared:

$$(m^2)'=2mJ_1=2K_1\frac m{x_1},\qquad (p^2)'=2p\frac{J_2}b=\frac{2K_2}b\frac p{x_2}.$$

All four unknowns, $x_1^2,x_2^2,m^2,p^2$, now start from zero with finite slopes. For the starting guess, write $x_i=\sqrt{g_it}$ and integrate the fluxes, which gives $m=2K_1\sqrt{t/g_1}$ and $p=(2K_2/b)\sqrt{t/g_2}$.

After every step the scheme compares

$$aS_1+bS_2\ \text{with}\ m,\qquad S_1+S_2\ \text{with}\ p.$$

The differential equations keep these pairs equal. A finite step advances the squares, and a linear relation between square roots generally does not survive it unharmed. The mismatch therefore signals integration error, though the error itself can be several times larger.

It does not measure every error. The metal identity holds for any $K_1$ and $K_2$, so a wrong rate constant passes unnoticed. Raising $K_1$ by 10 % in the heated example leaves the worst imbalance near $10^{-8}$ of the initial metal, yet exhaustion comes 1.80 s earlier. Replacing $a-b$ by $1.1(a-b)$ in the transfer rate, by contrast, produces an imbalance of 4.2 % of the initial metal. A good balance is necessary for a correct result and does not prove one.

**Crossing exhaustion**

Let $N_0$ be the initial metal per area. When $m$ reaches $N_0$, $J_1$ drops abruptly to zero. A step must not straddle this jump. The step in which $m^2$ would pass $N_0^2$ is repeated with a shorter length, found by root search, so that it ends at $m=N_0$.

Afterwards the metal-rich silicide is the only source of metal:

$$S_1'=-\frac{J_2}{a-b},\qquad S_2'=\frac{a}{b(a-b)}J_2.$$

The square of the growing layer remains a good variable, since $y_2'=2v_2aK_2/[b(a-b)]$ depends on temperature alone. The square of the shrinking layer does not:

$$y_1'=2x_1v_1S_1'=-\frac{2v_1K_2}{(a-b)x_2}\sqrt{y_1}.$$

This slope vanishes together with $y_1$, so the end is approached tangentially, and a step past it needs the root of a negative number. $S_1$ itself crosses zero at a finite rate and marks the end cleanly. The variable that cures birth is the wrong one for death. In this part no layer that carries flux is thin, and explicit Runge-Kutta steps of 0.1 s are used for $y_2$, $S_1$ and $p$. The balances are now $aS_1+bS_2=N_0$ and $S_1+S_2=p$. At the end $S_1=0$, hence $x_2=v_2N_0/b$, whatever the thermal history.

**A constant-temperature case in closed form**

Take a 30 nm film with 0.011 nm³ per metal atom, so $N_0=30/0.011=2727$ nm⁻², forming M$_2$Si and MSi. At 600 K let $K_1=2000$ and $K_2=200$ 1/(nm s). The quadratic gives $r_*=5.5373$. At exhaustion $N_0=x_2(ar_*/v_1+b/v_2)$, so

$$x_2=\frac{2727.3}{346.08+41.67}=7.034\ \mathrm{nm}.$$

The slope is $g_2=0.048\,(400-2000/5.5373)=1.863$ nm²/s, and exhaustion comes at $7.034^2/1.863\approx26.56$ s. The final MSi thickness is $0.024\times2727.27=65.4545$ nm. The second part lasts

$$\frac{65.4545^2-7.034^2}{2\times0.024\times2\times200}=220.56\ \mathrm s,$$

which puts completion at 247.1 s. The stepwise integration reproduces both times, 26.555 s and 247.119 s, to the digits printed. Started at thickness ratios of 1 and 50, the unsquared equations both arrive at 5.537 within 10 s.

**The same film on a temperature ramp**

Now heat the film from 500 K at 1 K/s. The rate constants follow Arrhenius laws through the 600 K values, with activation energies of 1.4 eV for $K_1$ and 1.7 eV for $K_2$. The time step is 0.5 s.

| Time (s) | M₂Si (nm) | MSi (nm) | Metal left (nm) |
|---|---|---|---|
| 20 | 3.29 | 0.25 | 27.6 |
| 60 | 12.2 | 1.47 | 20.9 |
| 80 | 20.8 | 3.05 | 14.3 |
| 105.6 | 38.9 | 7.17 | 0 |
| 149.3 | 0 | 65.5 | 0 |

At exhaustion the metal count is $2\times38.859/0.032+7.166/0.024=2727.3$ nm⁻², as required. The thickness ratio falls from 16.6 at the start to 5.4, because $K_2$ has the higher activation energy and gains on $K_1$. Conversion is complete at 649 K (376 °C), with $0.020\times2727.3=54.5$ nm of silicon consumed. Thicknesses below a few tenths of a nanometre are values of the continuum equations, not descriptions of a film.

The accuracy was tested against an adaptive integration of the unsquared $S_1$ and $S_2$. Its rates came from solving the two global atom balances, and it began with seeds of $10^{-4}$ and $2\times10^{-5}$ nm, a deliberately wrong ratio. With steps of 2, 1 and 0.5 s, the exhaustion time differed from this reference by $8.4\times10^{-5}$, $1.1\times10^{-5}$ and $1.4\times10^{-6}$ s. Each halving gains nearly a factor of eight, as a third-order method should. The worst imbalance, relative to the initial metal, fell from $5.3\times10^{-7}$ through $7.2\times10^{-8}$ to $1.0\times10^{-8}$. Further values are in the numerical output.

**What the model leaves out**

Such numerical errors are far below those of the physics. Four sources of error can be sized, each with the other settings held fixed: the first three for this film and ramp, the last for a single layer at constant temperature.

*Late nucleation.* If MSi appears only after the metal is gone and $K_1$ keeps its value, exhaustion moves from 105.6 to 107.7 s and completion from 149.3 to 149.8 s. In fact $K_1$ would be larger while MSi is absent, because the metal has a lower chemical potential where M$_2$Si touches silicon than where it touches MSi. A $K_1$ larger by about 10.4 % would cancel the delay in exhaustion, and a still larger one would reverse it. The times are therefore poor evidence of the order of growth; the layer thicknesses before exhaustion show it directly.

*Interface barriers.* Let the interface reactions add a diffusion length $L$ of 1 nm in total to each layer, so that $J_i=K_i/(x_i+L)$. A vanishing layer then carries only a finite flux, and MSi can be suppressed. Setting $x_2=0$ in $S_2'>0$ gives $aJ_2/b>J_1$, or

$$x_1+L>\frac{bK_1}{aK_2}L.$$

If $K_1$ again keeps its value while MSi is absent, MSi is held back until 47.0 s, when M$_2$Si is 7.8 nm thick. Exhaustion moves to 107.0 s and completion to 150.0 s. The statement that neither layer is suppressed while metal remains thus belongs to pure diffusion control.

*Temperature.* Starting 5 K hotter brings both events forward by about 5 s. On this ramp each is thus tied closely to a temperature, and a thermometer error passes almost fully into the result.

*Stored metal.* Consider one layer whose metal concentration falls from $c_0(1+\epsilon)$ to $c_0$ at a front $x=2\lambda\sqrt{Dt}$. The diffusion equation gives an error-function profile, and the front condition $c_0x'=-D\,\partial c/\partial x$ becomes $\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\epsilon$. For small $\lambda$ the left side is $2\lambda^2(1+2\lambda^2/3)$, so $x^2$ is lower than its quasi-steady value $2\epsilon Dt$ by the fraction $\epsilon/3$. A 1 % composition range lowers the squared thickness by 0.33 %.

The example is modelled on nickel on silicon, where nickel is the main moving species and Ni₂Si and NiSi form at a few hundred degrees Celsius. The volumes are realistic to within several per cent: 1 nm of metal gives about 2.2 nm of MSi and consumes 1.8 nm of silicon. The rate constants are round model values, so 376 °C is a result of the model and not a measured formation temperature. The film is thicker than those usual in modern contacts, and the ramp is slow compared with rapid thermal annealing. If NiSi in a real film nucleates only once much or all of the nickel is consumed, the assumption of simultaneous growth from zero fails. With $K_1$ unchanged, the first two cases above, late nucleation and interface barriers, shift exhaustion by about 1.5 to 2 K and completion by less than 1 K. These sizes belong to the values assumed: a barrier length of 3 nm instead of 1 nm delays exhaustion by about 4 K and completion by about 2 K, and late nucleation with a $K_1$ larger by 30 % brings exhaustion about 3.4 K earlier. Silicon motion, grain growth, stress, sideways metal supply in narrow structures and further silicides are left out and have not been sized.

## Table of computed values

```
Metal film 30 nm = 2727.3 atoms/nm^2
Metal atoms per Si: layer 1 2, layer 2 1
Volumes per Si atom: M2Si 0.032, MSi 0.024, Si 0.02 nm^3
Volume per metal atom 0.011 nm^3
Activation energies: M2Si 1.4, MSi 1.7 eV
Start 500 K, ramp 1 K/s, time step 0.5 s
500 K: K1 = 8.895, K2 = 0.2787 1/(nm s), x1/x2 = 16.5739
600 K: K1 = 2000, K2 = 200 1/(nm s), x1/x2 = 5.5373
500 K slopes of x1^2, x2^2: 0.27363, 0.0009961 nm^2/s
Ramp history: time s, M2Si nm, MSi nm, metal left nm
     0.5    0.373   0.0226   29.733
    20.0    3.290   0.2538   27.622
    40.0    6.766   0.6573   25.047
    60.0   12.227   1.4704   20.920
    80.0   20.837   3.0516   14.276
Metal exhausted: 105.572 s, 605.57 K
  M2Si 38.859 nm, MSi 7.166 nm
Midway: 127.6 s, M2Si 21.264, MSi 33.558 nm
M2Si gone: 149.329 s, 649.33 K = 376.2 C
  MSi 65.455 nm, Si consumed 54.545 nm
Reference times: 105.572 s and 149.329 s
Worst relative imbalance: before exhaustion 1.0e-08, after 1.0e-08
Step 2.0 s: exhaustion-time error 8.4e-05 s, imbalance 5.3e-07
Step 1.0 s: exhaustion-time error 1.1e-05 s, imbalance 7.2e-08
Step 0.5 s: exhaustion-time error 1.4e-06 s, imbalance 1.0e-08
600 K hold: exhaustion formula 26.5550 s, run 26.5550 s
600 K hold: completion formula 247.119 s, run 247.119 s
600 K, wrong seeds 1 and 50 end at x1/x2 = 5.5373, 5.5373
Plain-thickness explicit first step: 22.80 nm, true 0.370 nm
Ratio error multiplied in one step: explicit 102.2, implicit 0.065
Stoichiometry fault of 10 %: imbalance 4.2e-02
K1 raised 10 %: imbalance 9.5e-09, exhaustion shift -1.80 s
MSi only after exhaustion: 107.66 s, end 149.79 s
Barriers of 1 nm: MSi starts at 46.97 s, M2Si 7.78 nm
  exhaustion 107.04 s, end 150.03 s
Temperature 5 K higher: exhaustion shift -4.98 s, end shift -5.00 s
Composition range 1 %: change of squared thickness -0.33 %
```
